# Gaussian blur from fringe contrasts at two pitches: test program

```python
# Result under test: two fringe contrasts C1, C2 at pitches p1 > p2 that share
# an unknown prefactor A give the Gaussian blur standard deviation
#   sigma = sqrt(L/(2 pi^2 D)), L = ln(C1/C2), D = 1/p2^2 - 1/p1^2,
# with error sigma*s/(2L), s^2 = r1^2 + r2^2 - 2 rho r1 r2, where r1, r2 are
# relative contrast errors and rho is their correlation. Lengths are in nm.
# Contrast is the first-harmonic amplitude divided by the mean.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.signal import fftconvolve

p1, p2, p3 = 44.0, 28.0, 22.0
C1, C2 = 0.70, 0.45
e1, e2 = 0.01, 0.01
wavelength = 13.5


def recover(c1, c2, q1=p1, q2=p2):
    """Gaussian width and common prefactor from two contrasts."""
    D = 1/q2**2 - 1/q1**2
    width = np.sqrt(np.log(c1/c2)/(2*np.pi**2*D))
    log_A = (q1**2*np.log(c1) - q2**2*np.log(c2))/(q1**2 - q2**2)
    return width, np.exp(log_A)


def harmonic_contrast(profile):
    """Contrast of samples covering one period uniformly from x = 0."""
    phase = 2*np.pi*np.arange(len(profile))/len(profile)
    return 2*np.mean(profile*np.cos(phase))/np.mean(profile)


step = 0.02
u = np.arange(-7500, 7501)*step


def gaussian(width):
    return np.exp(-u**2/(2*width**2))/(width*np.sqrt(2*np.pi))


def exponential(length):
    return np.exp(-np.abs(u)/length)/(2*length)


def blurred_contrast(kernel, pitch, A):
    """Contrast after direct convolution of the fringe image."""
    x = np.arange(32)*pitch/32
    image = 1 + A*np.cos(2*np.pi*(x[:, None] - u[None, :])/pitch)
    return harmonic_contrast(image @ kernel*step)


def propagate(function):
    """Independent-error propagation by central differences."""
    h = 1e-5
    g1 = (function(C1 + h, C2) - function(C1 - h, C2))/(2*h)
    g2 = (function(C1, C2 + h) - function(C1, C2 - h))/(2*h)
    return np.hypot(g1*e1, g2*e2)


# Recovery from simulated images whose width and prefactor are hidden.
for width, A, q1, q2 in [(4.7, 0.83, 50., 30.), (3.2, 0.55, 36., 24.)]:
    sim1 = blurred_contrast(gaussian(width), q1, A)
    sim2 = blurred_contrast(gaussian(width), q2, A)
    assert abs(sim2 - A*np.exp(-2*np.pi**2*width**2/q2**2)) < 1e-9
    found = recover(sim1, sim2, q1, q2)
    assert np.allclose(found, (width, A), rtol=1e-8)

# Worked data and analytic errors.
D = 1/p2**2 - 1/p1**2
L = np.log(C1/C2)
sigma, A_fit = recover(C1, C2)
r1, r2 = e1/C1, e2/C2
s = np.hypot(r1, r2)
sigma_error = sigma*s/(2*L)
assert np.isclose(sigma_error, s/(4*np.pi**2*D*sigma))
w1, w2 = p1**2/(p1**2 - p2**2), -p2**2/(p1**2 - p2**2)
A_error = A_fit*np.hypot(w1*r1, w2*r2)
mean_shift = sigma*((r2**2 - r1**2)/(4*L) - s**2/(8*L**2))
rho = 0.5
s_corr = np.sqrt(r1**2 + r2**2 - 2*rho*r1*r2)
corr_error = sigma*s_corr/(2*L)
fwhm_factor = 2*np.sqrt(2*np.log(2))
half_point = brentq(lambda x: np.exp(-x*x/(2*sigma**2)) - 0.5, 0, 5*sigma)
assert np.isclose(2*half_point, fwhm_factor*sigma)

# Random sampling of contrast errors, independent and correlated.
rng = np.random.default_rng(12)
z1, z2 = rng.standard_normal((2, 2000000))
mc_width, mc_A = recover(C1 + e1*z1, C2 + e2*z2)
assert abs(mc_width.std()/sigma_error - 1) < 0.01
assert abs(mc_A.std()/A_error - 1) < 0.01
# Sampling error of the mean is about 1.2e-4 nm.
assert abs(mc_width.mean() - sigma - mean_shift) < 5e-4
z_corr = rho*z1 + np.sqrt(1 - rho**2)*z2
mc_corr = recover(C1 + e1*z1, C2 + e2*z_corr)[0]
assert abs(mc_corr.std()/corr_error - 1) < 0.01
# A common gain error changes the prefactor but not the width.
gain_width, gain_A = recover(1.05*C1, 1.05*C2)
assert np.isclose(gain_width, sigma) and np.isclose(gain_A, 1.05*A_fit)

# Width obtained at one pitch if the prefactor is wrongly set to one.
single1 = p1*np.sqrt(-np.log(C1)/(2*np.pi**2))
single2 = p2*np.sqrt(-np.log(C2)/(2*np.pi**2))
assert abs(blurred_contrast(gaussian(single1), p1, 1.0) - C1) < 1e-9
assert abs(blurred_contrast(gaussian(single2), p2, 1.0) - C2) < 1e-9

# Closer pitches, same width, prefactor and absolute contrast errors.
p_close = 36.0
C_close = A_fit*np.exp(-2*np.pi**2*sigma**2/p_close**2)
L_close = np.log(C1/C_close)
close_error = sigma*np.hypot(r1, e2/C_close)/(2*L_close)
mc_close = recover(C1 + e1*z1, C_close + e2*z2, p1, p_close)[0]
assert abs(mc_close.std()/close_error - 1) < 0.03
assert close_error > sigma_error


# Polarisation factor from the sum of two vector plane waves.
def unpolarised_factor(pitch):
    sine = wavelength/(2*pitch)
    cosine = np.sqrt(1 - sine**2)
    half_phase = np.pi*np.arange(64)/64
    a, b = np.exp(1j*half_phase), np.exp(-1j*half_phase)
    parallel = np.abs(a + b)**2
    in_plane = np.abs(cosine*(a + b))**2 + np.abs(sine*(b - a))**2
    assert np.isclose(harmonic_contrast(parallel), 1)
    return harmonic_contrast((parallel + in_plane)/2)


P1, P2 = unpolarised_factor(p1), unpolarised_factor(p2)
for factor, pitch in [(P1, p1), (P2, p2)]:
    assert np.isclose(factor, 1 - (wavelength/(2*pitch))**2)
sigma_unpol = recover(C1/P1, C2/P2)[0]

# Exponential line spread combined with a Gaussian, same measured data.
k1, k2, k3 = 2*np.pi/p1, 2*np.pi/p2, 2*np.pi/p3
tail = 2.0
g_mix, A_mix = recover(C1*(1 + (tail*k1)**2), C2*(1 + (tail*k2)**2))
rms_mix = np.sqrt(g_mix**2 + 2*tail**2)
mixed = fftconvolve(gaussian(g_mix), exponential(tail), mode="same")*step
assert abs(np.sqrt(np.sum(u**2*mixed)*step) - rms_mix) < 1e-3
assert abs(blurred_contrast(mixed, p1, A_mix) - C1) < 1e-4
assert abs(blurred_contrast(mixed, p2, A_mix) - C2) < 1e-4


# Purely exponential line spread fitted to the same two contrasts.
def exponential_fit(c1, c2):
    length = np.sqrt((c1 - c2)/(c2*k2**2 - c1*k1**2))
    return length, c1*(1 + (length*k1)**2)


a_exp, A_exp = exponential_fit(C1, C2)
A_exp_error = propagate(lambda c, d: exponential_fit(c, d)[1])
assert abs(blurred_contrast(exponential(a_exp), p1, A_exp) - C1) < 1e-4
assert abs(blurred_contrast(exponential(a_exp), p2, A_exp) - C2) < 1e-4


# Third pitch as a test of blur shape.
def third_gaussian(c1, c2):
    width, A = recover(c1, c2)
    return A*np.exp(-(k3*width)**2/2)


def third_exponential(c1, c2):
    length, A = exponential_fit(c1, c2)
    return A/(1 + (length*k3)**2)


C3_gauss, C3_exp = third_gaussian(C1, C2), third_exponential(C1, C2)
assert abs(blurred_contrast(gaussian(sigma), p3, A_fit) - C3_gauss) < 1e-8
assert abs(blurred_contrast(exponential(a_exp), p3, A_exp) - C3_exp) < 1e-4
gap = C3_exp - C3_gauss
e3 = 0.01
test_error = np.hypot(e3, propagate(third_gaussian))
exp_test_error = np.hypot(e3, propagate(third_exponential))

# Saturating response 1 - exp(-dose) after the blur.
mean_dose = 0.1


def saturated_contrast(c):
    phase = 2*np.pi*np.arange(64)/64
    return harmonic_contrast(1 - np.exp(-mean_dose*(1 + c*np.cos(phase))))


true1 = brentq(lambda c: saturated_contrast(c) - C1, 0.01, 0.999)
true2 = brentq(lambda c: saturated_contrast(c) - C2, 0.01, 0.999)
sigma_sat = recover(true1, true2)[0]

# Further sources of systematic error.
vibration = 1.0
sigma_vib = np.sqrt(sigma**2 - vibration**2)
both = fftconvolve(gaussian(sigma_vib), gaussian(vibration), mode="same")*step
assert abs(blurred_contrast(both, p2, A_fit) - C2) < 1e-8
mismatch = 0.01
sigma_mis = recover(C1, C2/(1 - mismatch))[0]
linear_mis = -sigma*mismatch/(2*L)
assert abs((sigma_mis - sigma)/linear_mis - 1) < 0.03
pitch_error = 0.1
sigma_pitch = recover(C1, C2, p1, p2 + pitch_error)[0]

photon_eV = constants.h*constants.c/(wavelength*1e-9)/constants.e
print(f"Wavelength: {wavelength:.1f} nm")
print(f"Photon energy: {photon_eV:.1f} eV")
print(f"Pitches p1, p2: {p1:.1f}, {p2:.1f} nm")
print(f"Contrast C1: {C1:.3f} +/- {e1:.3f} (no unit)")
print(f"Contrast C2: {C2:.3f} +/- {e2:.3f} (no unit)")
print(f"Log ratio L: {L:.5f} (no unit)")
print(f"Inverse-square pitch difference D: {D:.6e} nm^-2")
print(f"Blur variance sigma^2: {sigma**2:.3f} nm^2")
print(f"Blur sigma: {sigma:.3f} nm")
print(f"Relative errors r1, r2: {r1:.5f}, {r2:.5f} (no unit)")
print(f"Error s of L: {s:.5f} (no unit)")
print(f"Relative error of sigma: {100*sigma_error/sigma:.2f} %")
print(f"Error of sigma: {sigma_error:.3f} nm")
print(f"Sampled error of sigma: {mc_width.std():.3f} nm")
print(f"Second-order mean shift: {mean_shift:.5f} nm")
print(f"Sampled mean shift: {mc_width.mean()-sigma:.5f} nm")
print(f"Error of sigma for correlation {rho:.1f}: {corr_error:.3f} nm")
print(f"Full width at half maximum: {fwhm_factor*sigma:.2f} nm")
print(f"Error of full width: {fwhm_factor*sigma_error:.2f} nm")
print(f"Weights of ln C1, ln C2 in ln A: {w1:.4f}, {w2:.4f}")
print(f"Prefactor A: {A_fit:.3f} +/- {A_error:.3f} (no unit)")
print(f"Sigma from p1 if A=1: {single1:.3f} nm")
print(f"Sigma from p2 if A=1: {single2:.3f} nm")
print(f"Closer second pitch: {p_close:.1f} nm")
print(f"Contrast there: {C_close:.3f} (no unit)")
print(f"Error of sigma with closer pitch: {close_error:.3f} nm")
print("Alternative readings of the same two contrasts:")
print(f"Unpolarised factors at p1, p2: {P1:.4f}, {P2:.4f} (no unit)")
print(f"Sigma if unpolarised: {sigma_unpol:.3f} nm")
print(f"Change if unpolarised: {sigma_unpol-sigma:+.3f} nm")
print(f"Mixed blur, exponential decay length: {tail:.1f} nm")
print(f"Mixed blur, Gaussian part: {g_mix:.3f} nm")
print(f"Mixed blur, total rms width: {rms_mix:.3f} nm")
print(f"Change of rms width, mixed blur: {rms_mix-sigma:+.3f} nm")
print(f"Pure exponential, decay length: {a_exp:.3f} nm")
print(f"Pure exponential, rms width: {np.sqrt(2)*a_exp:.3f} nm")
print(f"Pure exponential, A: {A_exp:.3f} +/- {A_exp_error:.3f} (no unit)")
print(f"Saturation, mean dose exponent: {mean_dose:.2f} (no unit)")
print(f"Saturation, corrected C1, C2: {true1:.4f}, {true2:.4f}")
print(f"Change of sigma, saturation: {sigma_sat-sigma:+.3f} nm")
print(f"Assumed rms fringe vibration: {vibration:.1f} nm")
print(f"Change of sigma, vibration removed: {sigma_vib-sigma:+.3f} nm")
print(f"Prefactor lower at p2 by: {100*mismatch:.1f} %")
print(f"Change of sigma, mismatch: {sigma_mis-sigma:+.3f} nm")
print(f"Linear estimate of that change: {linear_mis:+.3f} nm")
print(f"Increase of assumed p2: {pitch_error:.1f} nm")
print(f"Change of sigma, pitch: {sigma_pitch-sigma:+.3f} nm")
print(f"Third pitch: {p3:.1f} nm; contrast error there: {e3:.3f}")
print(f"Third contrast, Gaussian: {C3_gauss:.3f} (no unit)")
print(f"Third contrast, exponential: {C3_exp:.3f} (no unit)")
print(f"Gap between shapes: {gap:.3f} (no unit)")
print(f"Test error if Gaussian predicted: {test_error:.3f} (no unit)")
print(f"Test error if exponential predicted: {exp_test_error:.3f} (no unit)")
print(f"Gap over Gaussian test error: {gap/test_error:.2f} (no unit)")
print("verified")
```

It prints:

```
Wavelength: 13.5 nm
Photon energy: 91.8 eV
Pitches p1, p2: 44.0, 28.0 nm
Contrast C1: 0.700 +/- 0.010 (no unit)
Contrast C2: 0.450 +/- 0.010 (no unit)
Log ratio L: 0.44183 (no unit)
Inverse-square pitch difference D: 7.589813e-04 nm^-2
Blur variance sigma^2: 29.492 nm^2
Blur sigma: 5.431 nm
Relative errors r1, r2: 0.01429, 0.02222 (no unit)
Error s of L: 0.02642 (no unit)
Relative error of sigma: 2.99 %
Error of sigma: 0.162 nm
Sampled error of sigma: 0.163 nm
Second-order mean shift: -0.00154 nm
Sampled mean shift: -0.00158 nm
Error of sigma for correlation 0.5: 0.120 nm
Full width at half maximum: 12.79 nm
Error of full width: 0.38 nm
Weights of ln C1, ln C2 in ln A: 1.6806, -0.6806
Prefactor A: 0.946 +/- 0.027 (no unit)
Sigma from p1 if A=1: 5.915 nm
Sigma from p2 if A=1: 5.632 nm
Closer second pitch: 36.0 nm
Contrast there: 0.603 (no unit)
Error of sigma with closer pitch: 0.400 nm
Alternative readings of the same two contrasts:
Unpolarised factors at p1, p2: 0.9765, 0.9419 (no unit)
Sigma if unpolarised: 5.204 nm
Change if unpolarised: -0.226 nm
Mixed blur, exponential decay length: 2.0 nm
Mixed blur, Gaussian part: 4.741 nm
Mixed blur, total rms width: 5.521 nm
Change of rms width, mixed blur: +0.090 nm
Pure exponential, decay length: 5.460 nm
Pure exponential, rms width: 7.722 nm
Pure exponential, A: 1.126 +/- 0.061 (no unit)
Saturation, mean dose exponent: 0.10 (no unit)
Saturation, corrected C1, C2: 0.7265, 0.4706
Change of sigma, saturation: -0.048 nm
Assumed rms fringe vibration: 1.0 nm
Change of sigma, vibration removed: -0.093 nm
Prefactor lower at p2 by: 1.0 %
Change of sigma, mismatch: -0.062 nm
Linear estimate of that change: -0.061 nm
Increase of assumed p2: 0.1 nm
Change of sigma, pitch: +0.033 nm
Third pitch: 22.0 nm; contrast error there: 0.010
Third contrast, Gaussian: 0.284 (no unit)
Third contrast, exponential: 0.328 (no unit)
Gap between shapes: 0.044 (no unit)
Test error if Gaussian predicted: 0.017 (no unit)
Test error if exponential predicted: 0.015 (no unit)
Gap over Gaussian test error: 2.61 (no unit)
verified
```
